# From an Arrhenius prefactor to an Eyring activation entropy: a program that tests the result

```python
"""
Result under test: for a unimolecular reaction the local Arrhenius prefactor A
and the Eyring activation entropy S_act obey
    S_act = R ln( A h / (e kB T) ),
which gives about +35 J/mol/K for A = 10^15.5 1/s at T = 800 K.
A is defined by the tangent: Ea = R T^2 dlnk/dT, A = k exp(Ea/(R T)).
R: gas constant, kB: Boltzmann constant, h: Planck constant.
Energies are in J/mol inside the program, wavenumbers in 1/cm.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.special import gammaln, gammaincc

R, kB, h = const.R, const.k, const.h
T = 800.0
log10_A = 15.5
A = 10.0**log10_A
Ea = 250e3


def tangent_ln_prefactor(ln_rate, temp, step=0.1):
    """ln A = ln k + T dlnk/dT, with a numerical derivative."""
    slope = (ln_rate(temp + step) - ln_rate(temp - step)) / (2 * step)
    return ln_rate(temp) + temp * slope


# Main conversion
freq = kB * T / h
ratio = A / (np.e * freq)
S_act = R * np.log(ratio)
H_act = Ea - R * T
G_act = H_act - T * S_act


def ln_eyring(temp, entropy=S_act):
    return np.log(kB * temp / h) + entropy / R - H_act / (R * temp)


assert abs(tangent_ln_prefactor(ln_eyring, T) - np.log(A)) < 1e-5
k_arrhenius = A * np.exp(-Ea / (R * T))
k_eyring = np.exp(ln_eyring(T))
assert abs(k_eyring / k_arrhenius - 1) < 1e-9
assert abs(S_act - 35.0) < 0.5

# Error made when the factor e is forgotten
S_without_e = R * np.log(A / freq)
rate_error = np.exp(ln_eyring(T, S_without_e)) / k_arrhenius
assert abs(rate_error - np.e) < 1e-8

# Harmonic model of a loose transition state
reactant_modes = [500.0, 700.0, 700.0, 150.0, 150.0]
loose_modes = [200.0, 200.0, 60.0, 60.0]
unchanged_modes = [700.0, 700.0, 150.0, 150.0]
equal_bonds = 3


def reduced_quantum(wavenumber, temp):
    return h * const.c * 100 * wavenumber / (kB * temp)


def level_entropy(wavenumber):
    """Entropy -R sum p ln p from explicit oscillator levels."""
    levels = np.arange(4000) * reduced_quantum(wavenumber, T)
    ln_p = -levels - np.log(np.exp(-levels).sum())
    return -R * np.sum(np.exp(ln_p) * ln_p)


def ln_q(modes, temp):
    return sum(-np.log(-np.expm1(-reduced_quantum(w, temp))) for w in modes)


def ln_model_rate(temp):
    return (np.log(equal_bonds * kB * temp / h) + ln_q(loose_modes, temp)
            - ln_q(reactant_modes, temp) - 245e3 / (R * temp))


S_reactant = sum(level_entropy(w) for w in reactant_modes)
S_bond = sum(level_entropy(w) for w in loose_modes) - S_reactant
S_tight = sum(level_entropy(w) for w in unchanged_modes) - S_reactant
S_paths = R * np.log(equal_bonds)
S_model = S_bond + S_paths
ln_A_model = tangent_ln_prefactor(ln_model_rate, T)
assert abs(R * (ln_A_model - np.log(np.e * freq)) - S_model) < 1e-3
assert S_tight < 0 < S_bond

# Rotational entropy left out of the harmonic model
r_bond, r_stretched = 0.20, 0.35
masses = np.array([70.0, 15.0, 15.0, 15.0])


def inertia_determinant(first_length):
    angles = np.array([0.0, 2 * np.pi / 3, 4 * np.pi / 3])
    lengths = np.array([first_length, r_bond, r_bond])
    pos = np.zeros((4, 3))
    pos[1:, 0] = lengths * np.cos(angles)
    pos[1:, 1] = lengths * np.sin(angles)
    pos -= masses @ pos / masses.sum()
    second = (pos * masses[:, None]).T @ pos
    return np.linalg.det(np.trace(second) * np.eye(3) - second)


S_rotation = 0.5 * R * np.log(inertia_determinant(r_stretched)
                              / inertia_determinant(r_bond))
assert S_rotation > 0

# Arrhenius line fitted over a finite window
window = np.linspace(700.0, 900.0, 9)
fit = np.polyfit(1 / window, ln_eyring(window), 1)
shift_window = R * (fit[1] - np.log(A))
assert abs(shift_window) < 1.0

# Tunnelling: Wigner correction, checked with the parabolic barrier
barrier_wavenumber = 200.0


def ln_wigner(temp):
    return np.log1p(reduced_quantum(barrier_wavenumber, temp)**2 / 24)


half_u = reduced_quantum(barrier_wavenumber, T) / 2
assert abs(np.exp(ln_wigner(T)) - half_u / np.sin(half_u)) < 1e-3
shift_tunnel = R * tangent_ln_prefactor(ln_wigner, T)

# Pressure falloff: classical oscillators with energy-dependent decay
oscillators = 18
cross_section_nm2 = 0.5
efficiency = 0.2
mu = 2.0 * 115.0 / 117.0 * const.atomic_mass


def collision_rate(temp, torr):
    density = torr * const.torr / (kB * temp)
    speed = np.sqrt(8 * kB * temp / (np.pi * mu))
    return efficiency * density * cross_section_nm2 * 1e-18 * speed


def falloff_rate(temp, omega):
    """Thermal average of k(E) / (1 + k(E)/omega) above threshold."""
    b = Ea / (R * temp)

    def integrand(y):
        decay = A * (1 - b / y)**(oscillators - 1)
        weight = np.exp((oscillators - 1) * np.log(y) - y
                        - gammaln(oscillators))
        return weight * decay / (1 + decay / omega)

    return quad(integrand, b, b + 150, epsabs=0, epsrel=1e-10, limit=400)[0]


assert abs(falloff_rate(T, 1e40) / k_arrhenius - 1) < 1e-7
low_limit = 1e-100 * gammaincc(oscillators, Ea / (R * T))
assert abs(falloff_rate(T, 1e-100) / low_limit - 1) < 1e-4


def falloff_summary(torr):
    def ln_rate(temp):
        return np.log(falloff_rate(temp, collision_rate(temp, torr)))
    fraction = np.exp(ln_rate(T)) / k_arrhenius
    return fraction, R * (tangent_ln_prefactor(ln_rate, T) - np.log(A))


fraction_100, shift_100 = falloff_summary(100.0)
fraction_760, shift_760 = falloff_summary(760.0)
assert 0 < fraction_100 < fraction_760 < 1
assert shift_100 < shift_760 < 0

unit = "J/mol/K"
print(f"temperature: {T:.0f} K")
print(f"log10 of prefactor in 1/s: {log10_A:.1f}")
print(f"prefactor A: {A:.4e} 1/s")
print(f"gas constant R: {R:.4f} {unit}")
print(f"kB T/h: {freq:.4e} 1/s")
print(f"e kB T/h: {np.e * freq:.4e} 1/s")
print(f"ratio A/(e kB T/h): {ratio:.2f}")
print(f"ln of ratio: {np.log(ratio):.4f}")
print(f"activation entropy: {S_act:.2f} {unit}")
print(f"activation entropy: {S_act / const.calorie:.2f} cal/mol/K")
print(f"entropy if e is forgotten: {S_without_e:.2f} {unit}")
print(f"rate error if e is forgotten: factor {rate_error:.3f}")
print(f"Ea (rough input): {Ea / 1e3:.1f} kJ/mol")
print(f"RT: {R * T / 1e3:.3f} kJ/mol")
print(f"activation enthalpy: {H_act / 1e3:.2f} kJ/mol")
print(f"T times activation entropy: {T * S_act / 1e3:.2f} kJ/mol")
print(f"activation Gibbs energy: {G_act / 1e3:.2f} kJ/mol")
print(f"rate constant, Arrhenius: {k_arrhenius:.4f} 1/s")
print(f"rate constant, Eyring: {k_eyring:.4f} 1/s")
print(f"half-life: {np.log(2) / k_eyring:.2f} s")
print(f"entropy change per decade of A: {R * np.log(10):.2f} {unit}")
print("model reactant modes:", reactant_modes, "1/cm")
print("model transition-state modes:", loose_modes, "1/cm")
print(f"entropy of lost stretch: {level_entropy(500.0):.2f} {unit}")
print(f"model entropy per bond, no softening: {S_tight:.2f} {unit}")
print(f"model entropy per bond, softened: {S_bond:.2f} {unit}")
print(f"number of equal bonds: {equal_bonds}")
print(f"entropy from equal bonds: {S_paths:.2f} {unit}")
print(f"model total entropy: {S_model:.2f} {unit}")
print(f"model log10 of A in 1/s: {ln_A_model / np.log(10):.2f}")
print(f"main result per single bond: {S_act - S_paths:.2f} {unit}")
print(f"bond length, reactant: {r_bond:.2f} nm")
print(f"bond length, stretched: {r_stretched:.2f} nm")
print(f"rotation omitted from model: {S_rotation:.2f} {unit}")
print(f"fit window: {window[0]:.0f} to {window[-1]:.0f} K")
print(f"apparent entropy shift, fit window: {shift_window:.3f} {unit}")
print(f"barrier wavenumber (rough): {barrier_wavenumber:.0f} 1/cm")
print(f"tunnelling factor: {np.exp(ln_wigner(T)):.4f}")
print(f"apparent entropy shift, tunnelling: {shift_tunnel:.3f} {unit}")
print(f"effective oscillators (rough): {oscillators}")
print(f"collision cross-section (rough): {cross_section_nm2:.1f} nm^2")
print(f"collision efficiency (rough): {efficiency:.1f}")
print(f"effective collisions, 100 Torr: {collision_rate(T, 100):.2e} 1/s")
print(f"k/k_high-pressure at 100 Torr: {fraction_100:.3f}")
print(f"apparent entropy shift, 100 Torr: {shift_100:.2f} {unit}")
print(f"k/k_high-pressure at 760 Torr: {fraction_760:.3f}")
print(f"apparent entropy shift, 760 Torr: {shift_760:.2f} {unit}")
print("all good")
```

Running it gives:

```
temperature: 800 K
log10 of prefactor in 1/s: 15.5
prefactor A: 3.1623e+15 1/s
gas constant R: 8.3145 J/mol/K
kB T/h: 1.6669e+13 1/s
e kB T/h: 4.5312e+13 1/s
ratio A/(e kB T/h): 69.79
ln of ratio: 4.2455
activation entropy: 35.30 J/mol/K
activation entropy: 8.44 cal/mol/K
entropy if e is forgotten: 43.61 J/mol/K
rate error if e is forgotten: factor 2.718
Ea (rough input): 250.0 kJ/mol
RT: 6.652 kJ/mol
activation enthalpy: 243.35 kJ/mol
T times activation entropy: 28.24 kJ/mol
activation Gibbs energy: 215.11 kJ/mol
rate constant, Arrhenius: 0.1503 1/s
rate constant, Eyring: 0.1503 1/s
half-life: 4.61 s
entropy change per decade of A: 19.14 J/mol/K
model reactant modes: [500.0, 700.0, 700.0, 150.0, 150.0] 1/cm
model transition-state modes: [200.0, 200.0, 60.0, 60.0] 1/cm
entropy of lost stretch: 9.47 J/mol/K
model entropy per bond, no softening: -9.47 J/mol/K
model entropy per bond, softened: 25.59 J/mol/K
number of equal bonds: 3
entropy from equal bonds: 9.13 J/mol/K
model total entropy: 34.72 J/mol/K
model log10 of A in 1/s: 15.47
main result per single bond: 26.16 J/mol/K
bond length, reactant: 0.20 nm
bond length, stretched: 0.35 nm
rotation omitted from model: 5.62 J/mol/K
fit window: 700 to 900 K
apparent entropy shift, fit window: -0.058 J/mol/K
barrier wavenumber (rough): 200 1/cm
tunnelling factor: 1.0054
apparent entropy shift, tunnelling: -0.044 J/mol/K
effective oscillators (rough): 18
collision cross-section (rough): 0.5 nm^2
collision efficiency (rough): 0.2
effective collisions, 100 Torr: 3.54e+08 1/s
k/k_high-pressure at 100 Torr: 0.866
apparent entropy shift, 100 Torr: -9.00 J/mol/K
k/k_high-pressure at 760 Torr: 0.964
apparent entropy shift, 760 Torr: -2.83 J/mol/K
all good
```
